# Fermi's golden rule for a harmonic perturbation and its time window: a program that tests the result

```python
"""Golden rule for a harmonic perturbation, and the time window of a constant rate.

Result under test, for equally spaced and equally coupled final levels
(Hartree atomic units, hbar = 1):
  P_f(t) = F^2 sin^2(D t/2)/(D/2)^2,   rate = 2 pi F^2 rho,
  2/(pi W eps) < t < min(2 pi rho, 2 eps/rate).
F    : coupling in V(t) = 2 F cos(omega t), equal to field * dipole / 2
D    : detuning E_f - E_i - omega;  rho = 1/spacing : density of final levels
W    : half-width of the flat band of final levels
eps  : tolerated relative error of the mean rate P/t from each cause
The rotating frame keeps only the resonant exponential of the cosine.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, simpson

au_time = physical_constants["atomic unit of time"][0]
au_fs = au_time * 1e15


def sinc_squared(detuning, time):
    """sin^2(D t/2)/(D/2)^2, with its limit t^2 at D = 0."""
    return time**2 * np.sinc(detuning * time / (2 * np.pi))**2


def transition_probability(coupling, detunings, times):
    """All-order probability of leaving level i, by diagonalization."""
    size = len(detunings) + 1
    hamiltonian = np.zeros((size, size))
    hamiltonian[0, 1:] = coupling
    hamiltonian[1:, 0] = coupling
    hamiltonian[np.arange(1, size), np.arange(1, size)] = detunings
    energies, vectors = np.linalg.eigh(hamiltonian)
    phases = np.exp(-1j * np.outer(np.atleast_1d(times), energies))
    return 1 - np.abs(phases @ vectors[0]**2)**2


# Model parameters
omega = 0.5
spacing = 0.0005
half_count = 200
dipole = 0.2
field = 0.001
eps = 0.05
detunings = spacing * np.arange(-half_count, half_count + 1)
level_count = len(detunings)
W = level_count * spacing / 2
rho = 1 / spacing
F = field * dipole / 2
rate = 2 * np.pi * F**2 * rho
T_levels = 2 * np.pi * rho
t_low = 2 / (np.pi * W * eps)
t_depletion = 2 * eps / rate
t_best = np.sqrt(4 / (np.pi * W * rate))

# Single level: time integral of the full cosine against the sinc-squared law,
# for absorption and emission; the neglected term is of relative order 1/(omega t).
test_time, test_detuning = 1000.0, 0.002
grid = np.linspace(0, test_time, 200001)
for transition_energy in (omega + test_detuning, -omega + test_detuning):
    integrand = 2 * F * np.cos(omega * grid) * np.exp(1j * transition_energy * grid)
    direct = abs(simpson(integrand, x=grid))**2
    formula = F**2 * sinc_squared(test_detuning, test_time)
    assert abs(direct / formula - 1) < 0.01

# Area of the sinc-squared curve, including the tails cut off at +-cut.
area_time, cut = 50.0, 20.0
area = 2 * quad(sinc_squared, 0, cut, args=(area_time,), limit=3000)[0]
assert abs(area - (2 * np.pi * area_time - 4 / cut)) < 1e-3
lobe = 2 * quad(sinc_squared, 0, 2 * np.pi / area_time, args=(area_time,))[0]
lobe_fraction = lobe / (2 * np.pi * area_time)

# Long ladder with unit spacing: linear growth up to 2 pi, then a new slope.
ladder = np.arange(-200000, 200001)
ladder_slopes = {}
for offset in (0.0, 0.2, 0.5):
    for fraction in (0.3, 0.9):
        time = 2 * np.pi * fraction
        total = np.sum(sinc_squared(ladder + offset, time))
        assert abs(total / (2 * np.pi * time) - 1) < 1e-4
    early, late = 2 * np.pi * 1.2, 2 * np.pi * 1.6
    growth = (np.sum(sinc_squared(ladder + offset, late))
              - np.sum(sinc_squared(ladder + offset, early)))
    slope = growth / (2 * np.pi * (late - early))
    assert abs(slope - (1 + 2 * np.cos(2 * np.pi * offset))) < 1e-4
    ladder_slopes[offset] = slope

# Full cosine drive: alternate free evolution and exact kicks along the
# single combination of final levels that couples to level i.
dt = 0.1
steps = 10000
full_phase = np.exp(-1j * (omega + detunings) * dt)
final = np.zeros(level_count, dtype=complex)
initial = 1.0 + 0j
root_count = np.sqrt(level_count)
full_P = np.zeros(steps + 1)
best_step = int(round(t_best / dt))
for step in range(1, steps + 1):
    angle = 2 * F * root_count * np.cos(omega * (step - 0.5) * dt) * dt
    bright = final.sum() / root_count
    cosine, sine = np.cos(angle), np.sin(angle)
    new_bright = cosine * bright - 1j * sine * initial
    initial = cosine * initial - 1j * sine * bright
    final += (new_bright - bright) / root_count
    full_P[step] = 1 - abs(initial)**2
    if step == best_step:
        best_populations = np.abs(final)**2
    final *= full_phase

# Each final level follows the sinc-squared law up to depletion and
# counter-rotating corrections of a few per cent of the peak.
predicted_populations = F**2 * sinc_squared(detunings, best_step * dt)
population_error = np.max(np.abs(best_populations - predicted_populations))
assert population_error < 0.05 * predicted_populations.max()

# Mean rate in the window: both calculations against the two leading errors.
window_rows = []
for label, time in (("lower limit", t_low), ("best time", t_best),
                    ("depletion limit", t_depletion)):
    step = int(round(time / dt))
    time = step * dt
    rotating = transition_probability(F, detunings, time)[0] / (rate * time)
    cosine_ratio = full_P[step] / (rate * time)
    estimate = 1 - 2 / (np.pi * W * time) - rate * time / 2
    assert abs(rotating - estimate) < 0.005
    assert abs(cosine_ratio - estimate) < 0.005 + 1 / (2 * omega * time)
    window_rows.append((label, time, cosine_ratio, rotating, estimate))

# Counter-rotating effect: bounded oscillation; the tolerance covers finite
# band width and depletion, each several per cent of its amplitude.
sample = np.arange(2000, 4001)
sample_times = sample * dt
difference = full_P[sample] - transition_probability(F, detunings, sample_times)
ripple = rate / (2 * omega)
assert np.max(np.abs(difference - ripple * np.sin(2 * omega * sample_times))) < 0.2 * ripple

# Depletion before the recurrence; tolerance covers the finite band width.
decay_times = np.linspace(0.05, 0.9, 18) * T_levels
decay_P = transition_probability(F, detunings, decay_times)
assert np.max(np.abs(decay_P - (1 - np.exp(-rate * decay_times)))) < 0.003
lifetime_P = transition_probability(F, detunings, 1 / rate)[0]

# Weaker field: level spacing now ends the constant rate.
weak_field = field / 5
weak_F = weak_field * dipole / 2
weak_rate = 2 * np.pi * weak_F**2 * rho
weak_depletion = 2 * eps / weak_rate
assert t_depletion < T_levels < weak_depletion


def scaled_slope(coupling, levels, start, stop):
    times = np.array([start, stop]) * T_levels
    values = transition_probability(coupling, levels, times)
    return (values[1] - values[0]) / (weak_rate * (times[1] - times[0]))


before = scaled_slope(weak_F, detunings, 0.2, 0.4)
after_on = scaled_slope(weak_F, detunings, 1.2, 1.4)
after_mid = scaled_slope(weak_F, detunings + spacing / 2, 1.2, 1.4)
dense = spacing / 2 * np.arange(-2 * half_count, 2 * half_count + 1)
after_dense = scaled_slope(weak_F / np.sqrt(2), dense, 1.2, 1.4)
# First-order slopes 1, 3, -1 carry depletion errors of order weak_rate*T_levels.
assert abs(before - 1) < 0.05
assert abs(after_on - 3) < 0.4
assert abs(after_mid + 1) < 0.1
assert abs(after_dense - np.exp(-weak_rate * 1.3 * T_levels)) < 0.01
weak_mean = transition_probability(weak_F, detunings, 0.99 * T_levels)[0]
weak_mean /= weak_rate * 0.99 * T_levels

print(f"drive frequency omega = {omega:.3f} hartree")
print(f"level spacing = {spacing:.4f} hartree")
print(f"number of final levels = {level_count}")
print(f"band half-width W = {W:.5f} hartree")
print(f"level density rho = {rho:.0f} per hartree")
print(f"dipole matrix element = {dipole:.2f} bohr (times e)")
print(f"field amplitude = {field:.4f} a.u.")
print(f"coupling F = {F:.3e} hartree")
print(f"golden-rule rate = {rate:.4e} a.u.")
print(f"golden-rule rate = {rate / au_time:.3e} s^-1")
print(f"lifetime 1/rate = {1 / rate:.0f} a.u.")
print(f"level-density time 2 pi rho = {T_levels:.0f} a.u.")
print(f"level-density time = {T_levels * au_fs:.1f} fs")
print(f"tolerated error eps = {eps:.2f}")
print(f"lower limit = {t_low:.1f} a.u. = {t_low * au_fs:.2f} fs")
print(f"depletion limit = {t_depletion:.1f} a.u. = {t_depletion * au_fs:.2f} fs")
print(f"best time, estimate = {t_best:.1f} a.u. = {t_best * au_fs:.2f} fs")
print(f"least total error, estimate = {2 * np.sqrt(rate / (np.pi * W)):.4f}")
print(f"area fraction in central lobe = {lobe_fraction:.4f}")
print(f"central lobe full width at best time = {4 * np.pi / t_best:.5f} hartree")
print(f"level spacings across that lobe = {4 * np.pi * rho / t_best:.1f}")
print(f"resonant level at best time, cosine drive = {best_populations[half_count]:.4e}")
print(f"resonant level at best time, sinc-squared = {predicted_populations[half_count]:.4e}")
print("P/(rate*t): cosine drive, rotating frame, estimate")
for label, time, cosine_ratio, rotating, estimate in window_rows:
    print(f"  {label}, t = {time:.1f} a.u.: {cosine_ratio:.4f}, {rotating:.4f}, {estimate:.4f}")
print(f"counter-rotating ripple in P, formula = {ripple:.3e}")
print(f"counter-rotating ripple in P, computed = {np.max(np.abs(difference)):.3e}")
print(f"P at t = 1/rate, rotating frame = {lifetime_P:.4f}")
print(f"P at t = 1/rate, exponential law = {1 - np.exp(-1):.4f}")
print(f"weak field amplitude = {weak_field:.4f} a.u.")
print(f"weak coupling = {weak_F:.3e} hartree")
print(f"weak-field rate = {weak_rate:.4e} a.u.")
print(f"weak-field depletion limit = {weak_depletion:.0f} a.u.")
print(f"weak field, P/(rate*t) at 0.99 of 2 pi rho = {weak_mean:.4f}")
print("slopes dP/dt divided by the weak-field rate:")
print(f"  from 0.2 to 0.4 of 2 pi rho = {before:.3f}")
print(f"  from 1.2 to 1.4, resonance on a level = {after_on:.3f}")
print(f"  from 1.2 to 1.4, resonance midway = {after_mid:.3f}")
print(f"  from 1.2 to 1.4, spacing halved, same rate = {after_dense:.3f}")
print(f"first-order ladder slope, on a level = {ladder_slopes[0.0]:.4f}")
print(f"first-order ladder slope, midway = {ladder_slopes[0.5]:.4f}")
print("finished without a failed check")
```

Output:

```
drive frequency omega = 0.500 hartree
level spacing = 0.0005 hartree
number of final levels = 401
band half-width W = 0.10025 hartree
level density rho = 2000 per hartree
dipole matrix element = 0.20 bohr (times e)
field amplitude = 0.0010 a.u.
coupling F = 1.000e-04 hartree
golden-rule rate = 1.2566e-04 a.u.
golden-rule rate = 5.195e+12 s^-1
lifetime 1/rate = 7958 a.u.
level-density time 2 pi rho = 12566 a.u.
level-density time = 304.0 fs
tolerated error eps = 0.05
lower limit = 127.0 a.u. = 3.07 fs
depletion limit = 795.8 a.u. = 19.25 fs
best time, estimate = 317.9 a.u. = 7.69 fs
least total error, estimate = 0.0400
area fraction in central lobe = 0.9028
central lobe full width at best time = 0.03953 hartree
level spacings across that lobe = 79.1
resonant level at best time, cosine drive = 9.8798e-04
resonant level at best time, sinc-squared = 1.0106e-03
P/(rate*t): cosine drive, rotating frame, estimate
  lower limit, t = 127.0 a.u.: 0.9502, 0.9432, 0.9420
  best time, t = 317.9 a.u.: 0.9597, 0.9612, 0.9600
  depletion limit, t = 795.8 a.u.: 0.9439, 0.9449, 0.9420
counter-rotating ripple in P, formula = 1.257e-04
counter-rotating ripple in P, computed = 1.262e-04
P at t = 1/rate, rotating frame = 0.6320
P at t = 1/rate, exponential law = 0.6321
weak field amplitude = 0.0002 a.u.
weak coupling = 2.000e-05 hartree
weak-field rate = 5.0265e-06 a.u.
weak-field depletion limit = 19894 a.u.
weak field, P/(rate*t) at 0.99 of 2 pi rho = 0.9689
slopes dP/dt divided by the weak-field rate:
  from 0.2 to 0.4 of 2 pi rho = 0.981
  from 1.2 to 1.4, resonance on a level = 2.750
  from 1.2 to 1.4, resonance midway = -0.981
  from 1.2 to 1.4, spacing halved, same rate = 0.921
first-order ladder slope, on a level = 3.0000
first-order ladder slope, midway = -1.0000
finished without a failed check
```
